# Photoionisation of a shallow donor and its oscillator strength sum

## Problem

A shallow donor in GaAs binds one electron of isotropic effective mass \(m^*=0.067\,m\) in the potential \(-e^2/(\kappa r)\), with \(\kappa=12.5\). These are rough typical values. The crystal has real refractive index \(n=\sqrt\kappa\) at the photon energies of interest, and the electron starts in the 1s state.

(a) Find the photoionisation cross section at threshold by scaling the exact result for hydrogen, \(6.304\times10^{-18}\ \mathrm{cm^2}\).

(b) Find the oscillator strengths of the 1s–2p line and of the continuum, and decide whether they account for the whole oscillator strength sum.

Gaussian units are used. "Exact" refers to the nonrelativistic one-electron problem in the electric dipole approximation. The symbol \(e\) is the elementary charge, and \(\mathrm e\) is the base of natural logarithms.

## A tempting solution

The hydrogen cross section at threshold is a pure number times \(\alpha a_0^2\), where \(\alpha=e^2/(\hbar c)\) is a constant of nature and \(a_0\) is the Bohr radius. The donor is a hydrogen atom whose radius is larger by \(\kappa m/m^*=186.57\). An area scales as the square of a length, so

\[
\sigma=6.304\times10^{-18}\ \mathrm{cm^2}\times(186.57)^2=2.19\times10^{-13}\ \mathrm{cm^2}.
\]

For (b), oscillator strengths are dimensionless and so are those of hydrogen: 0.416 for 1s–2p and 0.435 for the continuum. They add to 0.851. The missing 0.149 must have gone to transitions into other bands of the crystal.

## Where it fails

The radius is right, but a cross section is more than the size of an orbit. It is absorbed power divided by incident energy flux, and the flux belongs to the medium. For a field \(E_0\cos\omega t\) in a nonmagnetic medium the magnetic amplitude is \(nE_0\), so the time-averaged flux is

\[
S=\frac{c}{4\pi}\,\frac{E_0\,(nE_0)}{2}=\frac{ncE_0^2}{8\pi}.
\]

At a given field at the donor, the flux is \(n\) times its vacuum value, and the cross section is smaller by that factor. The solution above omitted it.

Replacing \(e^2\) by \(e^2/\kappa\) in \(\alpha\) alone is no cure. It divides by \(\kappa\) instead of \(n\) and gives \(1.76\times10^{-14}\ \mathrm{cm^2}\), too small by \(n\). If the charge is rescaled, the speed of light must be rescaled too: \((e^2/\kappa)/(\hbar c/n)=\alpha n/\kappa=\alpha/n\) for \(\kappa=n^2\).

The second part leaves out the lines 1s–3p, 1s–4p and so on. They belong to the same effective-mass problem, and their strength has to be computed before any is assigned to other bands.

## Right solution: units and the golden rule

Define

\[
a^*=\frac{\kappa\hbar^2}{m^*e^2},\qquad
\mathrm{Ry}^*=\frac{e^2}{2\kappa a^*}=\frac{\hbar^2}{2m^*a^{*2}} .
\]

The two forms of \(\mathrm{Ry}^*\) agree by the definition of \(a^*\). With \(\mathbf r=a^*\mathbf s\) the Hamiltonian becomes

\[
H=\mathrm{Ry}^*\left(-\nabla_s^2-\frac2s\right),
\]

which is hydrogen in its own units. The ground state has energy \(-\mathrm{Ry}^*\) and radial function \(u_{1s}=2s\,\mathrm e^{-s}\).

The light acts through \(eE_0z\cos\omega t\). The full charge \(e\) appears because \(E_0\) is the macroscopic field, already reduced by the medium. The orbit spans many cells, so no local-field factor is added. The part that absorbs a photon has amplitude \(eE_0z/2\), and the golden rule gives

\[
W=\frac{2\pi}{\hbar}\,\frac{e^2E_0^2}{4}\,|z|^2\rho ,
\]

where \(|z|^2\rho\) is the squared matrix element per unit final energy. Hence

\[
\sigma=\frac{\hbar\omega W}{S}=\frac{4\pi^2e^2\omega}{nc}\,|z|^2\rho .
\]

The oscillator strength of a transition with energy \(\Delta E\) is \(f=2m^*\Delta E|z|^2/\hbar^2\). In the continuum \(df/dE=2m^*\omega|z|^2\rho/\hbar\), so

\[
\sigma=\frac{2\pi^2e^2\hbar}{m^*cn}\frac{df}{dE}
=4\pi^2\frac{\alpha}{n}\,a^{*2}\,\frac{df}{dw},\qquad
w=\frac{\hbar\omega}{\mathrm{Ry}^*}.
\tag{1}
\]

The last form uses \(dE=\mathrm{Ry}^*dw\) and \(\hbar^2/(m^*\mathrm{Ry}^*)=2a^{*2}\). Since \(df/dw\) is the same function for donor and hydrogen,

\[
\frac{\sigma_{\rm donor}}{\sigma_{\rm H}}=\frac{(a^*/a_0)^2}{n}
=\frac{(186.57)^2}{3.5355}=9845
\]

at equal \(w\).

## The continuum wave

It remains to find \(df/dw\). From 1s the operator \(z\) reaches p states with \(m_l=0\), with angular factor \(1/\sqrt3\). For final energy \(k^2\mathrm{Ry}^*\) we have \(w=1+k^2\), and the radial function obeys

\[
u''+\left(k^2+\frac2s-\frac2{s^2}\right)u=0 .
\]

Put \(u=Ns^2\mathrm e^{-iks}g\). The prefactor \(h=s^2\mathrm e^{-iks}\) has \(h'/h=2/s-ik\) and \(h''/h=2/s^2-4ik/s-k^2\). After multiplication by \(s\),

\[
sg''+(4-2iks)g'+(2-4ik)g=0 .
\]

With \(x=2iks\), division by \(2ik\) gives Kummer's equation \(xg_{xx}+(4-x)g_x-ag=0\), where \(a=2+i/k\). The regular solution is

\[
M(a,4,x)=\sum_j\frac{(a)_j}{(4)_j}\frac{x^j}{j!}
=\frac{6}{|\Gamma(a)|^2}\int_0^1\mathrm e^{xt}t^{a-1}(1-t)^{3-a}dt .
\]

Here \((a)_j=a(a+1)\cdots(a+j-1)\). The integral follows by expanding \(\mathrm e^{xt}\) and using the beta function; \(4-a=\bar a\), the complex conjugate, supplies \(|\Gamma(a)|^2\).

To normalise, we need the amplitude at large \(s\). Turn the path at both ends into the upper half plane, where \(\mathrm e^{2ikst}\) decays. Near \(t=0\), \(t=iy\) gives \(i^a\Gamma(a)(2ks)^{-a}\). Near \(t=1\), \(t=1+iy\) gives \(\mathrm e^{2iks}(-i)^{\bar a}\Gamma(\bar a)(2ks)^{-\bar a}\). After multiplication by \(\mathrm e^{-iks}\) the two are complex conjugates. As \(|i^a|=\mathrm e^{-\pi/(2k)}\),

\[
u\to N\,\frac{3\,\mathrm e^{-\pi/(2k)}}{k^2|\Gamma(a)|}\cos(\text{phase}).
\]

A wave normalised to \(\delta(k-k')\) has amplitude \(\sqrt{2/\pi}\). The logarithm in the Coulomb phase does not alter this, since it grows more slowly than \(ks\). Using

\[
|\Gamma(2+i/k)|^2=\left(1+\frac1{k^2}\right)\frac{\pi/k}{\sinh(\pi/k)},
\]

we obtain

\[
N^2=\frac{2k^4}{9\pi}\,\mathrm e^{\pi/k}|\Gamma(a)|^2
=\frac49\,\frac{k(1+k^2)}{1-\mathrm e^{-2\pi/k}} .
\tag{2}
\]

## The dipole integral

The radial dipole is \(D=\int u\,s\,u_{1s}ds=2N\int s^4\mathrm e^{-ps}M(a,4,2iks)ds\) at \(p=1+ik\). Start with one power of \(s\) fewer. Term by term for large \(p\), the factor \(\Gamma(4+j)\) cancels \((4)_j\), leaving a binomial series:

\[
J(p)=\int_0^\infty s^3\mathrm e^{-ps}M\,ds
=\frac6{p^4}\left(1-\frac{2ik}{p}\right)^{-a}=6p^{a-4}(p-2ik)^{-a}.
\]

Analytic continuation carries this to \(p=1+ik\), where the integral still converges. The extra power of \(s\) comes from \(-d/dp\):

\[
-J'=J\left[\frac{4-a}{p}+\frac{a}{p-2ik}\right].
\]

At \(p=1+ik\) we have \(p-2ik=1-ik\), and the bracket is

\[
\frac{(2-i/k)(1-ik)+(2+i/k)(1+ik)}{1+k^2}=\frac{2}{1+k^2},
\]

since each product has real part \(2-1=1\) and the imaginary parts cancel. Also

\[
J=\frac{6}{(1+k^2)^2}\left(\frac{1+ik}{1-ik}\right)^{i/k}
=\frac{6\,\mathrm e^{-2\arctan(k)/k}}{(1+k^2)^2}.
\]

Therefore

\[
D=24N\,\frac{\mathrm e^{-2\arctan(k)/k}}{(1+k^2)^3}.
\tag{3}
\]

In these units \(f=w|z|^2/a^{*2}\), so \(df/dk=wD^2/3\). Insert (2) and (3), with \(192\times4/9=256/3\), and divide by \(dw/dk=2k\):

\[
\frac{df}{dw}=\frac{128}{3w^4}\,
\frac{\mathrm e^{-4\arctan(k)/k}}{1-\mathrm e^{-2\pi/k}},\qquad k=\sqrt{w-1}.
\tag{4}
\]

## Threshold and beyond

As \(k\to0\), \(\arctan(k)/k\to1\) and the denominator tends to 1. Then \(df/dw=128/(3\mathrm e^4)=0.7815\), and (1) becomes

\[
\sigma_{\rm th}=\frac{2^9\pi^2}{3\mathrm e^4}\,\frac{\alpha a^{*2}}{n}.
\]

With \(a^*=9.873\) nm, the factor \(4\pi^2\alpha a^{*2}/n\) is 7.943 nm², so

\[
\sigma_{\rm th}=7.943\times0.7815\ \mathrm{nm^2}=6.21\ \mathrm{nm^2}
=6.2\times10^{-14}\ \mathrm{cm^2}.
\]

This answers (a). Setting \(a^*=a_0\) and \(n=1\) recovers the hydrogen value given in the problem.

The cross section is finite at threshold because the Coulomb attraction draws the slow outgoing wave to the centre: \(N^2\) vanishes only as \(k\), which the density of states \(1/(2k)\) compensates. Just above threshold \(\arctan(k)/k\simeq1-k^2/3\), so the relative slope in \(w\) is \(-4+4/3=-8/3\). For \(w\gg1\) the exponential in the numerator tends to 1 and the denominator to \(2\pi/k\), giving

\[
\frac{df}{dw}\to\frac{64}{3\pi}\,w^{-7/2}.
\]

At 10 meV, with \(\mathrm{Ry}^*=5.834\) meV, \(w=1.714\) and \(k=0.845\). Equation (4) gives \(df/dw=0.179\), hence \(\sigma=1.4\times10^{-14}\ \mathrm{cm^2}\). Less than twice the threshold energy already costs a factor of more than four.

## The discrete lines

A bound p state with principal quantum number \(\nu\) has energy \(-\mathrm{Ry}^*/\nu^2\), so \(k=-i/\nu\). Then \(a=2-\nu\), \(M\) is a polynomial, and \(\mathrm e^{-iks}\) becomes \(\mathrm e^{-s/\nu}\). The dipole integral continues directly, but the normalisation must be found anew.

Let \(j=\nu-2\) and \(x=2s/\nu\). The polynomial is \(M=6\,j!\,L_j^{(3)}(x)/(j+3)!\), and the Laguerre polynomials have generating function \((1-t)^{-4}\mathrm e^{-xt/(1-t)}\). Multiplying two such functions and integrating gives

\[
\sum_{j,j'}t^jt'^{j'}\int_0^\infty x^4\mathrm e^{-x}L_j^{(3)}L_{j'}^{(3)}dx
=\frac{24(1-t)(1-t')}{(1-tt')^5}.
\]

The terms with equal powers come from \(24(1+tt')/(1-tt')^5\). Their coefficient is \((j+1)(j+2)(j+3)(2j+4)=2\nu^2(\nu^2-1)\). The squared prefactor of \(M\) is \(36/[\nu^2(\nu^2-1)^2]\), and \(s^4ds=(\nu/2)^5x^4dx\). Thus

\[
N^{-2}=\frac{\nu^5}{32}\,\frac{72}{\nu^2-1},\qquad
N^2=\frac{4(\nu^2-1)}{9\nu^5}.
\]

With \(w_\nu=1-1/\nu^2\), the strength is \(f_\nu=192N^2w_\nu^{-5}[(\nu-1)/(\nu+1)]^{2\nu}\), or

\[
f_\nu=\frac{256}{3}\,\frac{\nu^5}{(\nu^2-1)^4}
\left(\frac{\nu-1}{\nu+1}\right)^{2\nu}.
\tag{5}
\]

For \(\nu=2\) this is \(2^{13}/3^9=0.4162\); for \(\nu=3\) it is 0.0791. At large \(\nu\), \(f_\nu\to256/(3\mathrm e^4\nu^3)\), while neighbouring lines are \(2/\nu^3\) apart in \(w\). Their strength per unit \(w\) tends to \(128/(3\mathrm e^4)\), the continuum value at threshold. The averaged absorption therefore has no step there.

## The sum

The sum rule follows from \([H,z]=-i\hbar p_z/m^*\), which gives \([z,[H,z]]=\hbar^2/m^*\). Expanding the double commutator in the 1s state gives \(2\sum\Delta E|z|^2\), so

\[
\sum f=\frac{2m^*}{\hbar^2}\sum\Delta E\,|z|^2=1,
\]

where the sum includes an integral over the continuum. Summing (5) and integrating (4) numerically gives

\[
\underbrace{0.4162}_{2p}+\underbrace{0.1488}_{\nu\ge3}
+\underbrace{0.4350}_{\text{continuum}}=1.0000 .
\]

This answers (b). The strengths 0.416 and 0.435 are right, but do not exhaust the sum; the missing 0.149 lies in the higher lines of the donor itself.

A correct total could hide strength placed at the wrong energy, so two weighted sums are useful. By closure, \(\sum f/w=\langle s^2\rangle/3=1\), since \(\langle s^2\rangle=3\) in 1s.

For \(\sum f/w^2=\langle z(H+1)^{-1}z\rangle\), in scaled units, seek \(\chi\) with \((H+1)\chi=z\psi_{1s}\). The trial form \(\chi=z(A+Bs)\psi_{1s}\) gives

\[
(H+1)\chi=z\left[\frac{2A-4B}{s}+4B\right]\psi_{1s},
\]

so \(B=1/4\) and \(A=1/2\). With \(\langle s^3\rangle=15/2\),

\[
\sum\frac f{w^2}=\frac{\langle s^2\rangle}{6}+\frac{\langle s^3\rangle}{12}
=\frac12+\frac58=\frac98 .
\]

The lines and continuum of (4) and (5) reproduce both values, 1.0000 and 1.1250.

Other bands enter when the free mass is used in the definition of \(f\). For a parabolic band the donor transitions then carry \(m/m^*=14.93\) (nonparabolicity lowers this to about 14.7), while the full one-electron crystal Hamiltonian, with kinetic energy \(p^2/2m\) and a local potential, requires a total of 1. The remaining formal terms must add to \(-13.93\). A negative term needs a final state below the initial one, here in the valence bands. Those states are filled, so such terms are not observable emission. Other bands thus balance an excess; they do not absorb a missing 0.149.

## The real donor

The example takes \(10^{14}\) donors and \(10^{13}\) acceptors per cm³ at 4.2 K, as in a rather pure epitaxial layer; many device layers are doped far more heavily. The binding energy of 5.8 meV is close to that of real shallow donors in GaAs, roughly 6 meV. Acceptors empty a tenth of the donors, leaving \(9\times10^{13}\ \mathrm{cm^{-3}}\) neutral, and the absorption coefficient at the ideal threshold is 5.6 cm⁻¹.

Of the assumptions estimated here, isolation is the weakest. There are \(2\times10^{13}\) charged centres per cm³, acceptors and emptied donors together, at a typical distance \(d\simeq230\) nm. One of them produces a field \(F=e/(\kappa d^2)\), about 22 V/cm. Treated as uniform, this field lowers the barrier for escape to the maximum of \(-e^2/(\kappa r)-eFr\), which lies \(2e^2/(\kappa d)=1.0\) meV below the zero-field edge, or 17 % of \(\mathrm{Ry}^*\). That maximum lies at \(r=d\), where the field of a point charge is far from uniform, so the figure is an order of magnitude. Neutral donors are closer still: the nearest lies typically at 120 nm, about \(12a^*\), which is the mean radius of the 3p state, so the higher lines also feel these neighbours.

The ideal edge is then blurred on the scale of a millielectronvolt, but the lowered barrier is not a new absorption edge. It lies at \(w=0.83\), in the gap between the 2p line (0.75) and the 3p line (0.89). In a uniform field of 22 V/cm the 2p line stays sharp, and the \(\nu=3\) states split over about 0.4 meV while each stays narrower than 0.04 meV. The higher states in this range broaden to several tenths of a millielectronvolt and merge with the continuum. The smoothed line strength at \(w=0.83\), roughly 1.7 times \(\sigma_{\rm th}\), is approached only after averaging over about a millielectronvolt; the absorption at that energy itself is nearly zero.

Temperature decides whether there is anything to ionise. With the 1s level as the sole bound state, the fraction of the neutral donors ionised thermally is \(4\times10^{-6}\) at 4.2 K but 0.99 at 77 K, where the absorption treated here has almost vanished. The low-temperature figure is exponentially sensitive: a binding energy smaller by 1 meV raises it to \(6\times10^{-5}\), still negligible.

The other corrections are smaller:

- Lattice dispersion of the index changes \(\sigma_{\rm th}\) by \(-0.2\,\%\). Near the optical phonons, at roughly 34 to 37 meV, a constant real \(n\) fails, but just 3 % of the continuum strength lies above 34 meV.
- If 0.067 is read as the bare band mass, the coupling to optical phonons raises it by about 1 % and lowers \(\sigma_{\rm th}\) by 2 %.
- A central-cell potential 1 eV deep within 0.35 nm, an assumed size, shifts the 1s level by 0.06 meV.
- Nonparabolicity of the form \(E(1+E/E_g)=\hbar^2k^2/2m^*\), with band gap \(E_g=1.52\) eV, deepens the 1s level by about 0.1 meV (1.7 %) and lowers \(\sigma_{\rm th}\) by about 1.4 %. Because the mean square kinetic energy in 1s is \(5\,\mathrm{Ry}^{*2}\), these changes are several times the ratio of \(\mathrm{Ry}^*\) to the band gap, which is 0.4 %.
- The photon wavenumber in the crystal times \(a^*\) is \(10^{-3}\), so the dipole approximation is safe.

The numerical output lists the cross section at further photon energies.

## Computed results

```
effective mass / free mass: 0.067
static dielectric constant: 12.5
refractive index: 3.5355
donor density: 1.0e+14 cm^-3
acceptor density: 1.0e+13 cm^-3
temperature: 4.2 K
Bohr radius, hydrogen: 0.05292 nm
Bohr radius, donor: 9.873 nm
radius ratio: 186.57
Rydberg, hydrogen: 13.6057 eV
Rydberg, donor: 5.834 meV
1s-2p energy, donor: 4.376 meV
df/dw at threshold: 0.78147
sigma threshold, hydrogen: 6.3043e-18 cm^2
scale factor donor/hydrogen: 9845.0
sigma threshold, donor: 6.2066e-14 cm^2
sigma threshold, donor: 6.207 nm^2
sigma at 8 meV: 2.639e-14 cm^2
sigma at 10 meV: 1.419e-14 cm^2
sigma at 15 meV: 4.454e-15 cm^2
sigma at 20 meV: 1.916e-15 cm^2
absorption at threshold: 5.586 cm^-1
f 1s-2p: 0.41620
f 1s-3p: 0.07910
f all lines n>=3: 0.14881
f all lines: 0.56500
f continuum: 0.43500
f total: 1.0000000
sum f/w: 1.0000000
sum f/w^2: 1.1250000
f total with free mass: 14.93
worst direct/formula deviation: 5.2e-07
distance to charged centre: 228.5 nm
field of that charge: 22.06 V/cm
edge lowering: 1.008 meV
edge lowering / Rydberg: 17.3 %
averaged sigma, lowered edge/threshold: 1.651
TO phonon energy: 34.0 meV
LO phonon energy: 36.5 meV
high-frequency dielectric constant: 10.85
sigma change, index dispersion: -0.20 %
continuum strength above TO: 3.09 %
polaron coupling constant: 0.0610
polaron mass increase: 1.02 %
sigma change, polaron mass: -2.00 %
band gap: 1.52 eV
Rydberg / band gap: 0.38 %
central-cell radius: 0.35 nm
central-cell depth: 1.0 eV
central-cell shift: 0.056 meV
photon wavenumber times radius: 1.03e-03
thermally ionised at 4.2 K: 3.60e-06
thermally ionised at 77 K: 0.9916
```
